# Harmonic level spacing of an exciton in a moiré potential: test program

```python
"""
Result under test: an exciton of mass M in the moire potential
    V(r) = -V0 * sum_{j=1..3} cos(G_j . r),   |G_j| = G = 4 pi / (sqrt(3) a),
has the harmonic level spacing  hbar*omega = hbar*G*sqrt(3 V0 / (2 M)).
a  : lattice constant of the triangular moire lattice
V0 : amplitude of each cosine;  G_j : three vectors 120 degrees apart
eps = hbar^2 G^2 / M : the quartic term shifts the ground level by -eps/16
and the first spacing by -eps/8 when the well is deep.
The full problem is solved in plane waves, with Fourier coefficients taken
numerically from V(r). Energies are in meV after conversion from SI.
"""
import numpy as np
from scipy.constants import hbar, m_e, e, k as k_B, pi
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import j0

meV = 1e-3 * e
nm = 1e-9
mass_ratio = 0.8
M = mass_ratio * m_e
V0 = 20 * meV
a = 8 * nm


def harmonic_spacing(amplitude, period):
    """Derived formula, in joules."""
    g = 4 * pi / (np.sqrt(3) * period)
    return hbar * g * np.sqrt(3 * amplitude / (2 * M))


G = 4 * pi / (np.sqrt(3) * a)
B = G * np.array([[1.0, 0.0], [-0.5, np.sqrt(3) / 2]])   # reciprocal basis
first_shell = np.vstack([B, -(B[0] + B[1])])
A = 2 * pi * np.linalg.inv(B).T                          # direct basis
assert np.allclose(np.linalg.norm(A, axis=1), a, rtol=1e-12)


def potential(r, amplitude=V0):
    """V(r) in joules; last axis of r holds x and y."""
    return -amplitude * np.cos(r @ first_shell.T).sum(axis=-1)


def hessian(r, h=0.02 * nm):
    """Second derivatives of V by central finite differences."""
    out = np.zeros((2, 2))
    step = h * np.eye(2)
    for i in range(2):
        for j in range(2):
            out[i, j] = (potential(r + step[i] + step[j])
                         - potential(r + step[i] - step[j])
                         - potential(r - step[i] + step[j])
                         + potential(r - step[i] - step[j])) / (4 * h * h)
    return out


# --- curvature of the well bottom against the derived formula
hw = harmonic_spacing(V0, a)
curvatures = np.linalg.eigvalsh(hessian(np.zeros(2)))
hw_numeric = hbar * np.sqrt(curvatures / M)
assert np.allclose(hw_numeric, hw, rtol=1e-3)

# --- landmarks of the potential
n_grid = 72
s = np.arange(n_grid) / n_grid
S, T = np.meshgrid(s, s, indexing="ij")
cell_points = S[..., None] * A[0] + T[..., None] * A[1]
V_cell = potential(cell_points)
V_min, V_max = V_cell.min(), V_cell.max()
V_saddle = potential(A[0] / 2)
saddle_curvatures = np.linalg.eigvalsh(hessian(A[0] / 2))
assert saddle_curvatures[0] < 0 < saddle_curvatures[1]
assert np.isclose(V_min, -3 * V0) and np.isclose(V_max, 1.5 * V0)
assert np.isclose(V_saddle, V0)

# --- plane-wave Hamiltonian from the numerical Fourier transform of V/V0
fourier = np.fft.fft2(V_cell / V0) / n_grid**2
assert np.abs(fourier.imag).max() < 1e-12
fourier = fourier.real


def levels(k_frac, amplitude=V0, cutoff=6, count=4):
    """Lowest energies in meV at k = k_frac[0]*b1 + k_frac[1]*b2."""
    n = np.arange(-cutoff, cutoff + 1)
    n1, n2 = (x.ravel() for x in np.meshgrid(n, n, indexing="ij"))
    q = np.column_stack([n1 + k_frac[0], n2 + k_frac[1]]) @ B
    d1 = (n1[:, None] - n1[None, :]) % n_grid
    d2 = (n2[:, None] - n2[None, :]) % n_grid
    H = amplitude / meV * fourier[d1, d2]
    H[np.diag_indices_from(H)] += hbar**2 * (q**2).sum(axis=1) / (2 * M) / meV
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


# --- deep wells: harmonic spacing, quartic shifts and falling remainder
eps = hbar**2 * G**2 / M / meV
remainders = []
for deepening in (25, 100):
    deep_V0 = deepening * V0
    E = levels((0, 0), deep_V0, cutoff=16)
    hw_deep = harmonic_spacing(deep_V0, a) / meV
    remainders.append(E[1] - E[0] - (hw_deep - eps / 8))
deep_gap = E[1] - E[0]
deep_gap_shift = deep_gap - hw_deep
deep_ground_shift = E[0] - (-3 * deep_V0 / meV + hw_deep)
# tolerance: relative to the quartic shift, the next order is about
# 0.11 eps/(hbar omega) for the spacing, or 0.018 in the 100x deeper well,
# and about half as much for the ground level
assert abs(deep_gap_shift / (-eps / 8) - 1) < 0.03
assert abs(deep_ground_shift / (-eps / 16) - 1) < 0.03
# the remainder goes as 1/(hbar omega), so it should about halve
assert 0.4 < remainders[1] / remainders[0] < 0.6

# --- minibands of the example itself
E_Gamma = levels((0, 0))
E_K = levels((2 / 3, 1 / 3))
E_M = levels((0.5, 0))
assert np.allclose(E_Gamma, levels((0, 0), cutoff=9), atol=1e-6)
assert abs(E_Gamma[2] - E_Gamma[1]) < 1e-6
mesh = np.arange(12) / 12
bands = np.array([levels((u, v)) for u in mesh for v in mesh])
width_1 = np.ptp(bands[:, 0])
band_gap = bands[:, 1].min() - bands[:, 0].max()
mean_spacing = bands[:, 1:3].mean() - bands[:, 0].mean()
assert E_Gamma[1] - E_Gamma[0] < hw / meV

# --- validity of the harmonic picture
length = np.sqrt(hbar**2 / (M * hw))
harmonic_ground = (V_min + hw) / meV
harmonic_excited = (V_min + 2 * hw) / meV
assert G * length > 1
assert harmonic_excited > V_max / meV

# --- finite exciton size: 1s density exp(-2r/b), equal carrier masses
b = 1.5 * nm
form_formula = (1 + (G * b / 4)**2)**-1.5
form_numeric = quad(lambda x: 4 * x * np.exp(-2 * x) * j0(G * b * x / 2),
                    0, 40, limit=200)[0]
assert abs(form_formula - form_numeric) < 1e-7
hw_smeared = harmonic_spacing(V0 * form_formula, a)

# --- other sizes
layer_constant = 0.33 * nm
twist = np.degrees(2 * np.arcsin(layer_constant / (2 * a)))
hw_longer = harmonic_spacing(V0, 1.1 * a)
period_if_wavelength = 2 * a / np.sqrt(3)
hw_wavelength = harmonic_spacing(V0, period_if_wavelength)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("exciton mass", mass_ratio, "m_e", 1)
show("cosine amplitude V0", V0 / meV, "meV", 1)
show("moire period a", a / nm, "nm", 1)
show("rough layer lattice constant", layer_constant / nm, "nm")
show("twist angle for this period", twist, "degrees")
show("G", G * nm, "1/nm", 4)
show("potential minimum", V_min / meV, "meV")
show("potential saddle", V_saddle / meV, "meV")
show("potential maximum", V_max / meV, "meV")
show("well curvature M omega^2", curvatures.mean() / meV * nm**2, "meV/nm^2")
show("angular frequency omega", hw / hbar / 1e12, "rad/ps")
show("harmonic spacing, formula", hw / meV, "meV")
show("harmonic spacing, finite differences", hw_numeric.mean() / meV, "meV")
show("spacing if 8 nm were 2 pi/G", hw_wavelength / meV, "meV")
show("oscillator length l", length / nm, "nm", 3)
show("G l", G * length, "", 3)
show("harmonic ground level", harmonic_ground, "meV")
show("harmonic first excited level", harmonic_excited, "meV")
show("eps = hbar^2 G^2/M", eps, "meV")
show("quartic shift of spacing, -eps/8", -eps / 8, "meV")
show("spacing with quartic shift", hw / meV - eps / 8, "meV")
show("100x deeper: harmonic spacing", hw_deep, "meV")
show("100x deeper: plane-wave spacing", deep_gap, "meV")
show("100x deeper: shift of spacing", deep_gap_shift, "meV")
show("100x deeper: shift of ground level", deep_ground_shift, "meV")
show("remainder ratio, 100x to 25x", remainders[1] / remainders[0], "", 3)
for name, E in (("Gamma", E_Gamma), ("K", E_K), ("M", E_M)):
    print(f"minibands 1, 2, 3 at {name}: "
          f"{E[0]:.2f}, {E[1]:.2f}, {E[2]:.2f} meV")
    show(f"spacing of minibands 1 and 2 at {name}", E[1] - E[0], "meV")
show("width of miniband 1", width_1, "meV")
show("miniband 2 lowest energy", bands[:, 1].min(), "meV")
show("miniband 2 highest energy", bands[:, 1].max(), "meV")
show("gap, top of band 1 to bottom of band 2", band_gap, "meV")
show("mean of bands 2 and 3 minus mean of band 1", mean_spacing, "meV")
show("exciton 1s radius parameter b", b / nm, "nm", 1)
show("finite-size factor, formula", form_formula, "", 4)
show("finite-size factor, quadrature", form_numeric, "", 4)
show("cosine amplitude after smearing", V0 * form_formula / meV, "meV")
show("harmonic spacing after smearing", hw_smeared / meV, "meV")
show("harmonic spacing, period 10% longer", hw_longer / meV, "meV")
show("kT at 10 K", k_B * 10 / meV, "meV")
show("kT at 300 K", k_B * 300 / meV, "meV")
print("every check passed")
```

Output:

```
exciton mass: 0.8 m_e
cosine amplitude V0: 20.0 meV
moire period a: 8.0 nm
rough layer lattice constant: 0.33 nm
twist angle for this period: 2.36 degrees
G: 0.9069 1/nm
potential minimum: -60.00 meV
potential saddle: 20.00 meV
potential maximum: 30.00 meV
well curvature M omega^2: 24.67 meV/nm^2
angular frequency omega: 73.65 rad/ps
harmonic spacing, formula: 48.48 meV
harmonic spacing, finite differences: 48.48 meV
spacing if 8 nm were 2 pi/G: 41.98 meV
oscillator length l: 1.402 nm
G l: 1.271
harmonic ground level: -11.52 meV
harmonic first excited level: 36.96 meV
eps = hbar^2 G^2/M: 78.34 meV
quartic shift of spacing, -eps/8: -9.79 meV
spacing with quartic shift: 38.69 meV
100x deeper: harmonic spacing: 484.79 meV
100x deeper: plane-wave spacing: 474.81 meV
100x deeper: shift of spacing: -9.97 meV
100x deeper: shift of ground level: -4.94 meV
remainder ratio, 100x to 25x: 0.475
minibands 1, 2, 3 at Gamma: -18.05, 24.51, 24.51 meV
spacing of minibands 1 and 2 at Gamma: 42.55 meV
minibands 1, 2, 3 at K: -16.58, 15.66, 15.66 meV
spacing of minibands 1 and 2 at K: 32.24 meV
minibands 1, 2, 3 at M: -16.75, 13.20, 21.67 meV
spacing of minibands 1 and 2 at M: 29.95 meV
width of miniband 1: 1.47 meV
miniband 2 lowest energy: 13.20 meV
miniband 2 highest energy: 24.51 meV
gap, top of band 1 to bottom of band 2: 29.77 meV
mean of bands 2 and 3 minus mean of band 1: 35.57 meV
exciton 1s radius parameter b: 1.5 nm
finite-size factor, formula: 0.8486
finite-size factor, quadrature: 0.8486
cosine amplitude after smearing: 16.97 meV
harmonic spacing after smearing: 44.66 meV
harmonic spacing, period 10% longer: 44.07 meV
kT at 10 K: 0.86 meV
kT at 300 K: 25.85 meV
every check passed
```
